\section*{Energy Shifts, Gates and Scissor Corrections in a Non-Orthogonal Basis}

\section{Definitions and conventions}

Let $\phi_1,\dots,\phi_M$ be real, normalised, linearly independent basis functions, held fixed throughout. For a one-electron Hamiltonian $\hat h$, define
\begin{equation}
H_{ij}=\langle\phi_i|\hat h|\phi_j\rangle,\qquad
S_{ij}=\langle\phi_i|\phi_j\rangle,\qquad S_{ii}=1 .
\end{equation}
The diagonal elements $H_{ii}$ are called on-site energies and the off-diagonal elements $H_{ij}$ hoppings. The basis is non-orthogonal if some $S_{ij}$ with $i\ne j$ is nonzero.

An orbital is $\psi_n=\sum_i\phi_iC_{in}$. Its coefficients form column $n$ of a matrix $C$, and its energy is $E_n$. With $E$ the diagonal matrix of these energies,
\begin{equation}
HC=SCE,\qquad C^{T}SC=1. \label{eq:gen}
\end{equation}
The second equation states that the orbitals are orthonormal, although the basis functions are not. The norm of one orbital is
\begin{equation}
1=\sum_i C_{in}^2+\sum_{i\neq j}C_{in}S_{ij}C_{jn}. \label{eq:norm}
\end{equation}
The first sum is the on-site part of the norm and the second is the overlap part.

All potentials below are potential energies of an electron. Energies are in eV and lengths in \AA.

\section{A counter-example with two sites}

Suppose the energy zero is moved so that every energy should rise by $c$. The claim to be examined is that it suffices to add $c$ to the on-site energies. Take two equivalent sites with
\begin{equation}
H=\begin{pmatrix}\varepsilon&t\\t&\varepsilon\end{pmatrix},\qquad
S=\begin{pmatrix}1&s\\s&1\end{pmatrix},\qquad 0\le s<1 .
\end{equation}
The vectors $(1,\pm1)^T$ are eigenvectors of both matrices, with eigenvalues $\varepsilon\pm t$ of $H$ and $1\pm s$ of $S$. Equation \eqref{eq:gen} therefore gives
\begin{equation}
E_\pm=\frac{\varepsilon\pm t}{1\pm s}. \label{eq:two}
\end{equation}
The difference of the two levels is
\begin{align}
E_--E_+&=\frac{(\varepsilon-t)(1+s)-(\varepsilon+t)(1-s)}{1-s^2}\nonumber\\
&=\frac{2(\varepsilon s-t)}{1-s^2}. \label{eq:gap2}
\end{align}
In the numerator, $\varepsilon$ and $ts$ cancel, while $\varepsilon s$ and $-t$ each appear twice. For $t<\varepsilon s$ the symmetric orbital is the lower one and \eqref{eq:gap2} is the gap.

Choose $\varepsilon=-6$, $t=-5$ and $s=0.4$. Then
\begin{equation}
E_+=\frac{-11}{1.4}=-7.857,\qquad
E_-=\frac{-1}{0.6}=-1.667,
\end{equation}
and the gap is $6.190$ eV. Now add $c=1$ eV to the on-site energies alone. The numerators in \eqref{eq:two} grow by $1$, but the denominators remain:
\begin{equation}
E_+=\frac{-10}{1.4}=-7.143,\qquad E_-=\frac{0}{0.6}=0 .
\end{equation}
The levels have moved by $1/1.4=0.714$ eV and $1/0.6=1.667$ eV. The gap has become $7.143$ eV, an increase of
\begin{equation}
\frac{c}{1-s}-\frac{c}{1+s}=\frac{2cs}{1-s^2}=0.952\ \text{eV}.
\end{equation}
A change of energy zero cannot change a gap, so the claim is false.

If the hopping is changed as well, from $t$ to $t+cs=-4.6$ eV, the numerators become $\varepsilon+c\pm(t+cs)=\varepsilon\pm t+c(1\pm s)$. Division by $1\pm s$ gives $E_\pm+c$. The levels are then $-6.857$ and $-0.667$ eV, and the gap is restored.

Equation \eqref{eq:norm} shows what went wrong. The on-site-only change gives an orbital the energy $c\sum_iC_{in}^2$ instead of $c$ times its full norm. In the bonding orbital the overlap part of the norm is positive, so the on-site part is less than one and the shift is too small. In the antibonding orbital the overlap part is negative and the shift is too large.

The example also shows that, when the overlap of the two functions is nonzero, the value of a hopping depends on the energy zero. If $\varepsilon$ is taken as the zero, so that $c=-\varepsilon$, the hopping becomes $t-\varepsilon s=-5+2.4=-2.6$ eV. This combination does not depend on the zero, since $(t+cs)-(\varepsilon+c)s=t-\varepsilon s$, and for a given overlap $s$ it fixes the gap in \eqref{eq:gap2}.

\section{The correct statement for a change of zero}

\textbf{Statement.} Let $H'$ be a Hamiltonian matrix in the same basis, with the same overlap $S$. It has the same orbitals $C$ as $H$ and all energies raised by $c$ if and only if
\begin{equation}
H'=H+cS. \label{eq:main}
\end{equation}

\textbf{Proof.} Suppose first that \eqref{eq:main} holds. Then
\begin{equation}
H'C=HC+cSC=SCE+cSC=SC(E+c1),
\end{equation}
which is the level equation with the same $C$ and shifted energies. Conversely, suppose $H'C=SC(E+c1)$. Subtracting $HC=SCE$ leaves
\begin{equation}
(H'-H)C=cSC .
\end{equation}
Because $C^TSC=1$, the square matrix $C$ is invertible. Multiplication by $C^{-1}$ from the right gives $H'-H=cS$. $\square$

The same matrix follows directly from the definition, because a constant can be taken out of the integral: $\langle\phi_i|\hat h+c|\phi_j\rangle=H_{ij}+cS_{ij}$. For $c\neq0$, a hopping stays unchanged precisely when its overlap is zero. Changing on-site elements alone therefore reproduces the shifted energies with the same orbitals only if all off-diagonal overlaps vanish. An unequal diagonal change can sometimes match the energies alone, but it then distorts the orbitals.

\subsection{Why the on-site rule works after orthogonalisation}

Define the L\"owdin Hamiltonian $H_L=S^{-1/2}HS^{-1/2}$. Putting $C_L=S^{1/2}C$ in \eqref{eq:gen} and multiplying from the left by $S^{-1/2}$ gives $H_LC_L=C_LE$, an ordinary eigenvalue problem with the same energies. In this basis
\begin{equation}
S^{-1/2}(H+cS)S^{-1/2}=H_L+c1 .
\end{equation}
Here the shift does change on-site elements alone. The error lies in carrying this rule over to a basis with overlap.

\subsection{Size of the error in general}

Let the incorrect matrix be $H+\lambda1$, with $\lambda$ running from $0$ to $c$. For a nondegenerate level with coefficient column $C_n$, differentiate $(H+\lambda1)C_n=E_nSC_n$ with respect to $\lambda$:
\begin{equation}
C_n+(H+\lambda1-E_nS)\frac{dC_n}{d\lambda}=\frac{dE_n}{d\lambda}SC_n .
\end{equation}
Multiply from the left by $C_n^T$. The middle term vanishes because $C_n^T(H+\lambda1-E_nS)=0$, and $C_n^TSC_n=1$. Hence
\begin{equation}
\frac{dE_n}{d\lambda}=\sum_iC_{in}^2 . \label{eq:slope}
\end{equation}
This is the on-site part of the norm found in the two-site case.

A bound holds for shifts of any size. By the min--max principle, the ordered levels are obtained from the ratio $v^THv/v^TSv$, by maximising over $v$ in an $n$-dimensional subspace and then minimising over subspaces. Adding $c1$ to $H$ adds $c\,v^Tv/v^TSv$ to this ratio. If $s_{\min}$ and $s_{\max}$ are the extreme eigenvalues of $S$, then $s_{\min}v^Tv\le v^TSv\le s_{\max}v^Tv$. For $c>0$ each ordered level consequently rises by an amount $\delta E_n$ with
\begin{equation}
\frac{c}{s_{\max}}\le \delta E_n\le\frac{c}{s_{\min}} . \label{eq:bound}
\end{equation}
A nearly linearly dependent basis has a small $s_{\min}$, so the upper bound becomes large. For an orthogonal basis both bounds equal $c$.

\subsection{A hydrogen chain}

Consider four hydrogen atoms in a line, $1$ \AA\ apart, at the PBE/STO-3G level. There is one basis function per atom. Neighbouring functions overlap by $0.4965$ and second neighbours by $0.119$. The matrix $H$ is the converged Kohn--Sham matrix. Its four levels are
\begin{equation}
-10.980,\quad -6.135,\quad 2.094,\quad 14.831\ \text{eV}.
\end{equation}
The lower two are doubly occupied, and the gap is $8.229$ eV. These numbers illustrate the matrix algebra in a minimal basis; they are not predictions of excitation energies. They are far from converged in the basis: the PBE gap falls to $6.06$ eV in cc-pVDZ and $6.01$ eV in cc-pVTZ, more than $2$ eV lower.

For $c=1$ eV the hopping between atoms 1 and 2 must change from $-7.614$ to $-7.614+0.4965=-7.118$ eV. With the complete change $cS$, all levels rise by $1$ eV. With the on-site change alone, they rise by
\begin{equation}
0.524,\quad0.843,\quad1.673,\quad3.377\ \text{eV},
\end{equation}
and the gap grows by $1.673-0.843=0.830$ eV. The slopes from \eqref{eq:slope} are $0.524$, $0.843$, $1.672$ and $3.376$, so the response is nearly linear here. The overlap eigenvalues run from $0.296$ to $1.918$, and \eqref{eq:bound} allows rises between $0.521$ and $3.379$ eV (from the unrounded eigenvalues). The lowest and highest levels lie close to these bounds.

\subsection{Self-consistent calculations}

In a Kohn--Sham calculation $H$ depends on the density, and one may ask whether the shift disturbs self-consistency. Let $D$ be the density matrix in this basis, including both spins, so that the electron number is $N=\mathrm{Tr}(DS)$. Adding $cS$ to the core Hamiltonian changes the energy functional from $\mathcal E[D]$ to
\begin{equation}
\mathcal E[D]+c\,\mathrm{Tr}(DS)=\mathcal E[D]+cN .
\end{equation}
At fixed $N$ the added term is a constant, so the stationary densities are unchanged. For the chain, a second self-consistent calculation tests this: the density matrix agrees with the original in every element to better than the test tolerance of about $10^{-4}$, and the energy rises by $4\times1=4$ eV. The nuclei were not shifted. If the constant comes from an electrostatic potential that also acts on them, their energy changes by $-c$ per unit of nuclear charge, and the total for a neutral system stays the same.

With $c1$ in place of $cS$, the added energy is $c\,\mathrm{Tr}D$. This is not fixed by the electron number, so it can favour one density over another.

\section{Gates: shifts that depend on position}

A gate adds a potential energy $U(\mathbf r)$. The matrix to be added is
\begin{equation}
U_{ij}=\langle\phi_i|U|\phi_j\rangle . \label{eq:gate}
\end{equation}
Where $U$ has a constant value $u$ throughout the region in which the product $\phi_i\phi_j$ is appreciable, $U_{ij}=uS_{ij}$. A gate potential that is constant and nonzero over a region thus changes the hoppings between overlapping functions inside that region.

For a varying gate the link between $U_{ij}$ and $S_{ij}$ is looser, in both directions. If $U$ is odd about the midpoint of two identical $s$ functions, then $U_{ij}=0$ although $S_{ij}\ne0$. Conversely, an $s$ and a $p_x$ function on the same atom have zero overlap by parity, but a field along $x$ couples them, because the product $x\,\phi_s\phi_{p_x}$ is even. Orthogonality therefore does not guarantee that a non-uniform gate is purely on-site.

\subsection{The averaged approximation}

When the integrals \eqref{eq:gate} are not available for $i\neq j$, a simple approximation is
\begin{equation}
U_{ij}\approx\tfrac12S_{ij}(U_{ii}+U_{jj}). \label{eq:avg}
\end{equation}
It is exact for constant $U$, since then $U_{ii}=U_{jj}=u$. It is also exact for a uniform field if both functions are the same $s$ function centred at $\mathbf R_i$ and $\mathbf R_j$. Their product is unchanged by inversion through the midpoint, which exchanges the two factors. The mean of $x$ over the product is therefore the midpoint value:
\begin{equation}
\langle\phi_i|x|\phi_j\rangle=\tfrac12(x_i+x_j)S_{ij}.
\end{equation}
For $U=a+Fx$ this gives $U_{ij}=S_{ij}[a+\tfrac12F(x_i+x_j)]$. Since $U_{ii}=a+Fx_i$, this is \eqref{eq:avg}. For a curved potential the formula is an approximation.

\subsection{A gate step on the chain}

Place the origin at the centre of the chain and apply
\begin{equation}
U(x)=\frac{U_0}{2}\left[1+\tanh\frac{x}{w}\right],\qquad U_0=2\ \text{eV},\quad w=1\ \text{\AA}.
\end{equation}
The peak field, $1$ V/\AA\ or $100$ MV/cm, is about ten times the breakdown field of SiO$_2$, so this step is a test case for the matrix formulas and not a realistic device gate. The Kohn--Sham matrix is held fixed, so the electrons do not screen the gate; self-consistent screening would change the gap given below from $8.202$ to $8.215$ eV. Integration gives on-site terms of $0.1265$, $0.5879$, $1.4121$ and $1.8735$ eV. For atoms 1 and 2, \eqref{eq:avg} gives
\begin{equation}
\tfrac12\times0.4965\times(0.1265+0.5879)=0.177\ \text{eV},
\end{equation}
while the integral is $0.157$ eV. The approximation is $13\%$ too large relative to the integral. For the central pair both values are $0.4965$ eV. The reason is symmetry: $U-U_0/2$ is odd about the centre and integrates to zero with the even product $\phi_2\phi_3$, leaving $(U_0/2)S_{23}$.

Relative to the levels from the full matrix $H+U$, the averaged hoppings give a largest error of $0.006$ eV. Leaving the hoppings unchanged gives a largest error of $2.47$ eV, which occurs in the highest level: $18.33$ instead of $15.86$ eV. Both figures depend on the set-up of this example. Write $U=U_0/2+U_{\rm odd}$, with $U_{\rm odd}$ odd about the centre of the chain. The orbitals of $H$ have definite parity, so any added matrix that is odd under inversion has no first-order effect on the levels. The averaged formula is exact for the constant part, so its error matrix is odd and acts only at second order, almost entirely through the parity mixing caused by the gate; a step placed off centre does not have this cancellation, and for displacements of $0.25$ to $2$ \AA\ the largest error is $0.014$ to $0.030$ eV. The on-site-only gate mistreats the constant part $U_0/2=1$ eV, which by itself puts the highest level $3.377-1=2.377$ eV too high. Most of the $2.47$ eV thus comes from the choice of zero for $U$.

There is a direct check on any gate prescription. The step may be described as $0$ on the left and $2$ eV on the right, or as $-2$ eV on the left and $0$ on the right. The two descriptions differ by a constant and must give the same gap. The full matrix gives $8.202$ eV for both. The on-site-only gate gives $8.991$ eV for the first and $7.309$ eV for the second, because its two matrices differ by $U_01$ instead of $U_0S$. The averaged formula passes this check: subtracting $U_0$ from every $U_{ii}$ subtracts $U_0S_{ij}$ from \eqref{eq:avg}.

\section{Scissor shifts: raising the empty levels}

A scissor shift raises every empty level by $\Delta$ and leaves the occupied levels and all orbitals unchanged. Split $C$ into occupied columns $C_o$ and empty columns $C_v$, and let $P=C_oC_o^T$, which counts each spatial orbital once. The operator to be added is $\Delta\sum_{a}|\psi_a\rangle\langle\psi_a|$, summed over empty orbitals. Since $\langle\phi_i|\psi_a\rangle=(SC_v)_{ia}$, its matrix is $\Delta Q$ with
\begin{equation}
Q=SC_vC_v^TS .
\end{equation}
From $C^TSC=1$ it follows that $S=(C^T)^{-1}C^{-1}$, and inversion gives $CC^T=S^{-1}$. Hence $C_vC_v^T=S^{-1}-P$, and
\begin{equation}
Q=S(S^{-1}-P)S=S-SPS. \label{eq:Q}
\end{equation}
To verify the action of $Q$, use $C_o^TSC_o=1$ and $C_o^TSC_v=0$:
\begin{align}
QC_o&=SC_o-SC_o(C_o^TSC_o)=0,\\
QC_v&=SC_v-SC_o(C_o^TSC_v)=SC_v .
\end{align}
Thus $H+\Delta Q$ leaves the occupied energies alone and adds $\Delta$ to the empty ones. If no level is occupied, $P=0$ and $Q=S$, which recovers the uniform shift.

\subsection{Overlap is not the sole reason}

For the two-site model with the bonding orbital occupied, $C_v=(1,-1)^T/\sqrt{2(1-s)}$ and $SC_v=(1-s)C_v$. Therefore
\begin{equation}
Q=(1-s)^2C_vC_v^T=\frac{1-s}{2}\begin{pmatrix}1&-1\\-1&1\end{pmatrix}.
\end{equation}
The hopping part remains at $s=0$. A scissor shift distinguishes bonding from antibonding combinations, and this distinction resides in the relative sign of coefficients on different sites. In this respect it differs from a change of zero, whose hopping part disappears in an orthogonal basis.

\subsection{When an on-site scissor is impossible}

Suppose a diagonal matrix $D$ could do the work of $\Delta Q$. Keeping the occupied orbitals and energies requires $(H+D)C_o=SC_oE_o$, where $E_o$ contains the occupied energies. Subtracting $HC_o=SC_oE_o$ leaves $DC_o=0$, or
\begin{equation}
D_{ii}C_{in}=0\quad\text{for every }i\text{ and every occupied }n .
\end{equation}
If $P_{ii}=\sum_{n\,\mathrm{occ}}C_{in}^2>0$, some coefficient $C_{in}$ is nonzero and $D_{ii}=0$. When this holds for every basis function, $D=0$ and no on-site scissor exists. The argument leaves room for an exception when some basis function has no weight in any occupied orbital.

In the chain, $P_{ii}$ is $0.363$ on the end atoms and $0.321$ on the inner ones, so the hoppings must change. For $\Delta=2$ eV, \eqref{eq:Q} changes the on-site energies of atoms 1 and 2 by $0.543$ and $0.354$ eV, and the hoppings 1--2 and 2--3 by $-0.390$ and $-0.069$ eV. The gap becomes $8.229+2=10.229$ eV, with the occupied levels unmoved. If the on-site part of $\Delta Q$ is kept and its hopping part dropped, the four levels rise by
\begin{equation}
0.209,\quad0.412,\quad0.816,\quad1.353\ \text{eV}.
\end{equation}
The gap then widens by $0.816-0.412=0.404$ eV, about one fifth of the intended $2$ eV, and the occupied levels move as well. In the L\"owdin basis the 1--2 hopping change is $-0.883$ eV. Orthogonalising the basis does not turn the scissor into an on-site correction.

The numerical check that accompanies these results compares the matrix formulas with real-space integration and direct diagonalisation.

\section*{Numbers as computed}
\begin{verbatim}
Model on-site energy: -6.0000 eV
Model hopping: -5.0000 eV
Model overlap: 0.4000 (dimensionless)
Model levels: -7.8571 -1.6667 eV
Model gap: 6.1905 eV
Model hopping with on-site energy as zero: -2.6000 eV
Uniform shift c, model and H4: 1.0000 eV
Model hopping after H+cS: -4.6000 eV
Model levels after H+cS: -6.8571 -0.6667 eV
Model levels after on-site-only shift: -7.1429 0.0000 eV
Model level moves, on-site only: 0.7143 1.6667 eV
Model gap after on-site-only shift: 7.1429 eV
H4 spacing: 1.0000 angstrom
H4 overlaps 1-2, 2-3, 1-3: 0.4965 0.4965 0.1192 (dimensionless)
H4 overlap eigenvalues: 0.2960 0.5969 1.1893 1.9179 (dimensionless)
H4 on-site energies, atoms 1 and 2: -4.7196 -6.6070 eV
H4 hoppings 1-2, 2-3: -7.6141 -7.9593 eV
H4 hoppings 1-2, 2-3 after H+cS: -7.1176 -7.4628 eV
H4 levels: -10.9799 -6.1352 2.0938 14.8308 eV
H4 gap: 8.2289 eV
H4 levels after H+cS: -9.9799 -5.1352 3.0938 15.8308 eV
H4 level moves, on-site only: 0.5242 0.8430 1.6727 3.3766 eV
H4 gap after on-site-only shift: 9.0586 eV
H4 sums of squared coefficients: 0.5244 0.8432 1.6724 3.3764 (dimensionless)
H4 total-energy change in shifted SCF: 4.0000 eV
Gate step height: 2.0000 eV
Gate tanh width: 1.0000 angstrom
Gate on-site terms, atoms 1 to 4: 0.1265 0.5879 1.4121 1.8735 eV
Gate hopping terms 1-2, 2-3, 3-4: 0.1568 0.4965 0.8362 eV
Averaged hopping terms 1-2, 2-3, 3-4: 0.1773 0.4965 0.8156 eV
Gate levels, exact matrix: -10.0551 -5.0966 3.1052 15.8561 eV
Gate levels, averaged hoppings: -10.0509 -5.1031 3.1043 15.8592 eV
Gate levels, on-site only: -10.4827 -5.3055 3.6857 18.3284 eV
Largest level error, averaged: 0.0064 eV
Largest level error, on-site only: 2.4723 eV
Exact gate gap, zero at left / right: 8.2018 8.2018 eV
On-site-only gate gap, zero at left / right: 8.9913 7.3089 eV
Scissor shift: 2.0000 eV
Scissor on-site changes, atoms 1 and 2: 0.5426 0.3545 eV
Scissor hopping changes 1-2, 2-3: -0.3897 -0.0692 eV
Scissor hopping change 1-2, Lowdin basis: -0.8833 eV
Levels after full scissor: -10.9799 -6.1352 4.0938 16.8308 eV
Gap after full scissor: 10.2289 eV
Level moves, scissor on-site part only: 0.2091 0.4116 0.8155 1.3533 eV
Gap, scissor on-site part only: 8.6328 eV
Occupied squared coefficients, atoms 1 to 4: 0.3632 0.3206 0.3206 0.3632 (dimensionless)
\end{verbatim}
